# Factorised steady state and condensation in the zero-range process

## Model and conventions

The model system is a one-dimensional channel for mobile ions in a memory oxide, represented by a ring of $L+N$ sites with spacing $\ell$. It holds $L\ge3$ identical ions and $N\ge1$ vacancies, with at most one ion on a site. Ions hop to empty neighbouring sites and therefore keep their order. They are numbered so that ion $i+1$ is the next one behind ion $i$, with indices taken modulo $L$. The gap $n_i$ is the number of vacancies directly in front of ion $i$.

The dynamics is a continuous-time Markov process, with time measured in units of an inverse hop frequency $1/\nu$. Ion $i$ hops forward at rate $p\,u(n_i)$ and backward at rate $q\,u(n_{i+1})$. Here $p,q\ge0$, $p+q=1$, $u(0)=0$ and $u(n)>0$ for $n\ge1$, so the rate of a hop is set by the length of the gap that the ion enters.

A forward hop of ion $i$ moves a vacancy from gap $i$ to gap $i+1$, and a backward hop does the reverse. Gap $i$ thus loses vacancies at rate $u(n_i)$, whatever the other gaps hold, and passes each to gap $i+1$ with probability $p$ or to gap $i-1$ with probability $q$. This maps the exclusion process of the ions onto a **zero-range process** whose $L$ sites are the gaps and whose $N$ particles are the vacancies.

Vacancies can be carried round the ring one at a time, so every configuration can be reached from every other. A finite irreducible Markov chain has a unique stationary distribution, and angle brackets denote averages over it. Limits are taken with $L,N\to\infty$ and $N/L\to\rho>0$. The sign $\sim$ means that the ratio of the two sides tends to 1.

## Statement

**1. Factorisation.** On the configurations with $\sum_i n_i=N$ the stationary distribution is

$$P(\{n\})=\frac1{Z_{L,N}}\prod_{i=1}^L f(n_i),\qquad f(n)=\prod_{m=1}^n\frac1{u(m)},\tag{1}$$

where $f(0)=1$ and $Z_{L,N}$ is the sum of the products. The mean vacancy current from one gap to the next is

$$j=(p-q)\langle u\rangle,\qquad \langle u\rangle=\frac{Z_{L,N-1}}{Z_{L,N}}.\tag{2}$$

**2. Critical density.** From here on let $u(n)=1+b/n$ for $n\ge1$, with $b>2$. For a fugacity $0<z\le1$ define

$$F(z)=\sum_{n\ge0}f(n)z^n,\qquad w_z(n)=\frac{f(n)z^n}{F(z)},\qquad R(z)=\frac{zF'(z)}{F(z)}.\tag{3}$$

The mean $R(z)$ of the distribution $w_z$ increases from 0 to a finite value $\rho_c=R(1)$, and

$$f(n)\sim\Gamma(b+1)\,n^{-b},\qquad F(1)=\frac b{b-1},\qquad \rho_c=\frac1{b-2}.\tag{4}$$

**3. Fluid phase.** For $\rho<\rho_c$, $\langle u\rangle\to z$, where $z$ solves $R(z)=\rho$. The distribution of a single gap tends to $w_z$. With probability tending to 1, no gap exceeds a constant times $\ln L$.

**4. Condensed phase.** For $\rho>\rho_c$ put $\delta=\rho-\rho_c$ and $\Delta=N-\rho_cL$. Then

$$Z_{L,N}\sim L\,F(1)^{L-1}\,\Gamma(b+1)\,\Delta^{-b}.\tag{5}$$

The distribution of a single gap tends to $w_1$, $\langle u\rangle\to1$, and the current saturates at $j=p-q$. The largest gap divided by $L$ tends to $\delta$ in probability, and the second largest divided by $L$ tends to 0. To leading order in $L$, all excess vacancies sit in one gap.

**Consequences for the ions.** Each net transfer of a vacancy from gap $i$ to gap $i+1$ advances ion $i$ by $\ell$. With the occupancy $c=1/(1+\rho)$, the drift velocity and the ion current per lattice bond are, in physical units,

$$v=\ell\nu(p-q)\langle u\rangle,\qquad J=c\,\nu(p-q)\langle u\rangle.\tag{6}$$

Condensation occurs for $c<c_c=(b-2)/(b-1)$. One ion-free stretch then covers the fraction $\delta/(1+\rho)=1-c/c_c$ of the channel, and the ions fill the rest at mean occupancy $c_c$. In this range $v$ is independent of $c$, and $J$ is proportional to $c$.

## First derivation: master equation and conditioned random variables

### Balance of probability flows

Let $\mathbf n^{i,k}$ be the configuration obtained from $\mathbf n$ by moving one vacancy from gap $i$ to gap $k$. The process enters $\mathbf n$ when a vacancy arrives in some gap $i$ from either neighbour, and leaves it when any gap loses a vacancy. The master equation is

$$\dot P(\mathbf n)=\sum_{i:\,n_i\ge1}\Big[p\,u(n_{i-1}+1)P(\mathbf n^{i,i-1})+q\,u(n_{i+1}+1)P(\mathbf n^{i,i+1})-u(n_i)P(\mathbf n)\Big].$$

The weights in (1) obey $u(n)f(n)=f(n-1)$. For $k=i\pm1$ they therefore give

$$u(n_k+1)P(\mathbf n^{i,k})=u(n_k+1)\frac{f(n_k+1)}{f(n_k)}\,\frac{f(n_i-1)}{f(n_i)}\,P(\mathbf n)=u(n_i)P(\mathbf n).$$

Each bracket in the master equation equals $(p+q-1)u(n_i)P(\mathbf n)=0$. Hence (1) is stationary, and by uniqueness it is the steady state.

Summing (1) over all gaps but one gives the single-gap distribution

$$P_1(n)=f(n)\,\frac{Z_{L-1,N-n}}{Z_{L,N}}.$$

Multiplication by $u(n)$ replaces $f(n)$ by $f(n-1)$, and the sum over $n\ge1$ then gives $\langle u\rangle=Z_{L,N-1}/Z_{L,N}$. The current is $p\langle u(n_i)\rangle-q\langle u(n_{i+1})\rangle$, and all gaps have the same distribution. This proves (2).

### The critical sums

For $u(n)=(n+b)/n$ the product in (1) is

$$f(n)=\frac{n!\,\Gamma(b+1)}{\Gamma(n+b+1)},$$

and Stirling's formula gives the tail in (4). The recurrence $(n+1+b)f(n+1)=(n+1)f(n)$ turns two summands into differences:

$$f(n)=\frac{(n+b)f(n)-(n+1+b)f(n+1)}{b-1},$$

$$(n+1)f(n)=\frac{(n+1)(n+b)f(n)-(n+2)(n+1+b)f(n+1)}{b-2}.$$

Both sums over $n\ge0$ telescope. The boundary terms at large $n$ are of order $n^{1-b}$ and $n^{2-b}$, and vanish for $b>2$. Thus $\sum f(n)=b/(b-1)$ and $\sum(n+1)f(n)=b/(b-2)$. Their ratio is $1+\rho_c=(b-1)/(b-2)$, which completes (4). For $z<1$, $zR'(z)$ equals the variance $\sigma^2>0$ of $w_z$, so $R$ increases from $R(0)=0$ to $\rho_c$.

### Gaps as conditioned independent variables

Draw $L$ independent integers from $w_z$. Let $S_L$ be their sum and $Q_L(N)$ the probability that $S_L=N$. The factor $z^N$ is common to all configurations with this sum, so conditioning on $S_L=N$ reproduces (1) for any $z$. It follows that

$$Q_L(N)=\frac{z^NZ_{L,N}}{F(z)^L},\qquad \langle u\rangle=z\,\frac{Q_L(N-1)}{Q_L(N)},\qquad P_1(n)=w_z(n)\frac{Q_{L-1}(N-n)}{Q_L(N)}.\tag{7}$$

### Below the critical density

Choose the fugacity $z_L$ with $R(z_L)=N/L$, so that $z_L\to z<1$. The distributions $w_{z_L}$ have uniformly exponential tails and give positive weight to both 0 and 1, so the local central limit theorem applies. At fixed $n$ it makes $Q_L(N)$, $Q_L(N-1)$ and $Q_{L-1}(N-n)$ all asymptotic to $(2\pi L\sigma^2)^{-1/2}$. Equation (7) then gives $\langle u\rangle\to z$ and $P_1\to w_z$.

Since $f$ is bounded, the unconditioned probability that some variable exceeds $k$ is $O(Lz_L^k)$. Division by $Q_L(N)$ bounds the conditioned probability by $O(L^{3/2}z_L^k)$. This tends to zero for $k=C\ln L$ with $C>3/(2|\ln z|)$, which proves statement 3.

### Above the critical density

Take $z=1$ and write $w=w_1$. This distribution has mean $\rho_c$ and a tail proportional to $n^{-b}$. Put $\kappa=(b-2)/2$ and fix any $\varepsilon$ with $0<\varepsilon<\kappa\delta/b$, which implies $\varepsilon<\delta$. Call a gap large if it exceeds $h=\varepsilon L$, and split $Q_L(N)$ according to the number of large gaps.

*No large gap.* For any $\lambda>0$, Markov's inequality bounds this contribution by

$$e^{-\lambda N}\Big[\sum_{n\le h}w(n)e^{\lambda n}\Big]^L\le e^{-\lambda(N-Lm_L)},\qquad m_L=\sum_{n\le h}n\,w(n)e^{\lambda n}.$$

The second form uses $e^x\le1+xe^x$ and $1+x\le e^x$. Choose $\lambda=\kappa\ln L/h$, which tends to zero. The terms of $m_L$ with $n\le1/\lambda$ sum in the limit to $\rho_c$, by dominated convergence. In the remaining terms $e^{\lambda n}\le L^\kappa$, so they total $O(L^\kappa\lambda^{b-2})$, which tends to zero. Hence $m_L\to\rho_c$, and the contribution is at most $L^{-\kappa[\delta-o(1)]/\varepsilon}=O(L^{-b})$.

*Two or more large gaps.* There are fewer than $L^2$ ways to choose two gaps. The first is large with probability $O(L^{1-b})$. Once all gaps but the second are given, the constraint $S_L=N$ fixes the second, and any given large value has probability $O(L^{-b})$. The contribution is $O(L^{3-2b})$.

*One large gap.* There are $L$ choices for this gap, and its length must be $N-S_{L-1}$. The contribution is $L$ times the expectation of $w(N-S_{L-1})$, restricted to the event that $N-S_{L-1}>h$ and that none of the other gaps is large. By the weak law of large numbers, $(N-S_{L-1})/L\to\delta$ in probability. The chance that one of the other gaps is large is $O(L^{2-b})$. The restricting event therefore has probability tending to 1. On it $L^bw(N-S_{L-1})$ is bounded, so bounded convergence gives the contribution

$$L\,\frac{\Gamma(b+1)}{F(1)}\,(\delta L)^{-b}\,[1+o(1)].$$

This last term is of order $L^{1-b}$. Relative to it the first two are $O(L^{-1})$ and $O(L^{2-b})$, and both vanish. Since $\Delta\sim\delta L$, the first relation in (7) now gives (5).

The argument holds along any sequence with $N/L\to\rho$, so both ratios of $Q$ in (7) tend to 1. Thus $\langle u\rangle\to1$, $j\to p-q$ and $P_1\to w_1$. With conditioned probability tending to 1 there is a single large gap. Values of its length that differ from $\delta L$ by more than a fixed fraction of $L$ contribute $o(L^{1-b})$, again by the law of large numbers. All other gaps are at most $\varepsilon L$, with $\varepsilon$ as small as desired. This proves statement 4.

## Second derivation: operator algebra and complex analysis

### The steady state from an eigenvector

Represent a gap of length $n$ by a basis vector $|n\rangle$, and define operators that remove and add a vacancy:

$$A|n\rangle=u(n)|n-1\rangle,\qquad B|n\rangle=|n+1\rangle.$$

The product $BA$ is diagonal, with entries $u(n)$. A transfer from gap $i$ to gap $k$ contributes the gain $B_kA_i$ and the loss $-B_iA_i$ to the evolution of the probability vector. The generator is therefore

$$\mathcal L=\sum_i\big[p(B_{i+1}-B_i)+q(B_{i-1}-B_i)\big]A_i.$$

Seek an eigenvector $|z\rangle=\sum_n g(n)|n\rangle$ of $A$ with eigenvalue $z$ and $g(0)=1$. The eigenvalue equation reads $u(n+1)g(n+1)=zg(n)$, and its solution is $g(n)=f(n)z^n$. Let $|\Psi\rangle$ be the tensor product of $L$ such vectors, regarded as a formal power series in $z$. Every $A_i$ acts on it as the number $z$, so

$$\mathcal L|\Psi\rangle=z\sum_i\big[p(B_{i+1}-B_i)+q(B_{i-1}-B_i)\big]|\Psi\rangle=0,$$

because both sums telescope on the ring. Each coefficient of this series is then stationary. The coefficient of $z^N$ is the part with $N$ vacancies and has components $\prod_if(n_i)$, which proves (1).

The components of $|\Psi\rangle$ sum to $F(z)^L$. Those of $B_iA_i|\Psi\rangle=zB_i|\Psi\rangle$ sum to $zF(z)^L$, since $B_i$ shifts components without changing them. Writing $[z^N]$ for the coefficient of $z^N$,

$$Z_{L,N}=[z^N]F^L,\qquad Z_{L,N}\langle u\rangle=[z^N]\,zF^L=Z_{L,N-1}.$$

Forward and backward transfers occur at mean rates $p\langle u\rangle$ and $q\langle u\rangle$, which gives (2). Fixing the lengths of $k$ gaps replaces $k$ factors $F$ by single terms of the series, so their joint distribution is

$$P_k(n_1,\dots,n_k)=f(n_1)\cdots f(n_k)\,\frac{Z_{L-k,\,N-n_1-\dots-n_k}}{Z_{L,N}}.\tag{8}$$

### The generating function in the cut plane

The beta integral $b\int_0^1t^n(1-t)^{b-1}dt$ equals 1 at $n=0$, and successive values have the ratio $n/(n+b)=1/u(n)$. It therefore equals $f(n)$. The substitution $t=e^{-s/n}$ gives $n^bf(n)\to b\,\Gamma(b)=\Gamma(b+1)$. Summing the geometric series under the integral gives

$$F(z)=b\int_0^1\frac{(1-t)^{b-1}}{1-zt}\,dt,\tag{9}$$

which is analytic in the plane cut along $[1,\infty)$. At the branch point,

$$F(1)=\frac b{b-1},\qquad F'(1)=b\int_0^1t(1-t)^{b-3}dt=\frac b{(b-1)(b-2)}.$$

The ratio $F'(1)/F(1)$ is $1/(b-2)$, which establishes (4).

An integration by parts writes $F'$ as a Cauchy integral with density proportional to $(1-t)^{b-2}(1-bt)$. For $b>2$ this density and that of (9) are Hölder continuous and vanish at $t=1$. By the Plemelj–Privalov theorem, $F$ and $F'$ extend continuously to both edges of the cut, including $z=1$. On the upper edge, with $z=e^y$, the pole at $t=1/z$ gives

$$\operatorname{Im}F=\pi b\,e^{-y}(1-e^{-y})^{b-1}\sim\pi b\,y^{b-1}\qquad(y\to0^+).\tag{10}$$

The coefficients are extracted by Cauchy's formula on a circle round the origin:

$$Z_{L,N}=\frac1{2\pi i}\oint\frac{F(z)^L}{z^{N+1}}\,dz.\tag{11}$$

### Below the critical density: a saddle point

Let $D=z\,d/dz$. The Cauchy–Schwarz inequality gives $DR=[F\,D^2F-(DF)^2]/F^2>0$ on $(0,1)$, so $R$ is increasing. For $\rho<\rho_c$ and large $L$, the function $F^Lz^{-N}$ thus has one saddle point $z_L$ in this interval, at $R(z_L)=N/L$.

Take the circle $z=z_Le^{i\theta}$. All $f(n)$ are positive, so $|F|$ has its strict maximum at $\theta=0$. Near that point the integrand varies as $\exp(-L\theta^2DR/2)$, and Laplace's method gives

$$Z_{L,N}\sim\frac{F(z_L)^L\,z_L^{-N}}{\sqrt{2\pi L\,DR(z_L)}}.\tag{12}$$

An extra factor $z$ or $z^n/F$ in the integrand is replaced in the limit by its value at the saddle. Hence $\langle u\rangle\to z$ and $P_1\to w_z$. Positivity of the coefficients also gives $Z_{L-1,N-n}\le F(z_L)^{L-1}z_L^{n-N}$, so that $P_1(n)=O(L^{1/2}z_L^n)$. Summing over the $L$ gaps and over $n>C\ln L$ gives a vanishing probability for sufficiently large $C$. This proves statement 3.

### Above the critical density: the branch cut

For $\rho>\rho_c$ there is no saddle in $(0,1)$, and the contour is pushed beyond the unit circle. Choose $\rho'$ with $\rho_c<\rho'<\rho$. Along a ray, $\partial\ln|F|/\partial\ln|z|=\operatorname{Re}R$, and by continuity this is below $\rho'$ near $z=1$. On the rest of the unit circle $|F|$ stays below $F(1)$ by a finite margin. There is consequently a radius $r_0>1$ such that

$$|F(z)|\le F(1)\,|z|^{\rho'}\qquad\text{for }1\le|z|\le r_0.\tag{13}$$

Deform the contour in (11) into the circle $|z|=r_0$ and the two edges of the cut. By (13) the circle contributes at most $F(1)^Lr_0^{\rho'L-N}$, which is $F(1)^L$ times an exponentially small factor. The values of $F$ on the two edges are complex conjugates, so the edges contribute

$$\frac1\pi\int_0^{\ln r_0}\operatorname{Im}\big[F(e^y+i0)^L\big]\,e^{-Ny}\,dy.\tag{14}$$

Put $y=s/L$. Since $\ln F=\ln F(1)+\rho_cy+o(y)$, the modulus obeys $|F|^L\sim F(1)^Le^{\rho_cs}$ at fixed $s$. By (10), the phase of $F^L$ is asymptotic to $\pi b\,L^{2-b}s^{b-1}/F(1)$. It tends to zero for $b>2$, so its sine may be replaced by the phase itself.

The inequality $|\operatorname{Im}F^L|\le L|F|^{L-1}|\operatorname{Im}F|$, together with (13), bounds the rescaled integrand by a constant times $s^{b-1}e^{-(\rho-\rho')s/2}$. Dominated convergence then gives

$$Z_{L,N}\sim b\,F(1)^{L-1}L^{1-b}\int_0^\infty s^{b-1}e^{-\delta s}ds=L\,F(1)^{L-1}\,\Gamma(b+1)\,(\delta L)^{-b}.$$

This is (5). Inserted in (2) it gives $\langle u\rangle\to1$ and $j\to p-q$. Inserted in (8) it gives $P_1\to w_1$ and $P_2(n,n')\to w_1(n)w_1(n')$.

### The second moment

The number of gaps that share the excess follows from $Z_{L,N}\langle n^2\rangle=[z^N]F^{L-1}D^2F$. Multiplying $(n+b)f(n)=nf(n-1)$ by $z^n$ and summing over $n\ge1$ gives $(1-z)DF=b-(b-z)F$. One more application of $D$ gives

$$(1-z)D^2F=(2z-b)DF+zF.$$

The right side is continuous up to the cut, and at $z=1$ it equals $F(1)[1-(b-2)\rho_c]=0$. Thus $D^2F$ is bounded on the outer circle, and a shrinking circle round $z=1$ contributes nothing. The same contour can be used, with

$$\operatorname{Im}(F^{L-1}D^2F)=\operatorname{Re}F^{L-1}\,\operatorname{Im}D^2F+\operatorname{Im}F^{L-1}\,\operatorname{Re}D^2F.$$

On the cut $D=d/dy$, so (10) gives $\operatorname{Im}D^2F\sim\pi b(b-1)(b-2)y^{b-3}$. Relative to the first term, the second is at most of order $Ly^2|D^2F|=s\,y|D^2F|$, which tends to zero at fixed $s$. Dominated convergence now yields

$$Z_{L,N}\langle n^2\rangle\sim F(1)^{L-1}\,b(b-1)(b-2)\,L^{2-b}\int_0^\infty s^{b-3}e^{-\delta s}ds=F(1)^{L-1}\,\Gamma(b+1)\,(\delta L)^{2-b}.$$

Division by (5) gives $L\langle n^2\rangle\sim\Delta^2$, that is,

$$\Big\langle\sum_i(n_i/L)^2\Big\rangle\to\delta^2.\tag{15}$$

### A single gap holds the excess

For a fixed integer $K$, let $X_K$ be the number of vacancies in gaps longer than $K$, divided by $L$. The number in the other gaps is a sum of bounded terms whose pair distribution factorises in the limit. The variance of $X_K$ therefore vanishes, and in probability

$$X_K\to\delta_K=\rho-\sum_{n\le K}n\,w_1(n).$$

As $K$ grows, $\delta_K$ decreases to $\delta$. Let $x_1\ge x_2$ be the two largest gaps divided by $L$. Every configuration satisfies

$$x_1+x_2\le X_K+\frac{2K}L,\qquad \sum_i(n_i/L)^2\le x_1X_K+\frac{KN}{L^2}.$$

Let $L\to\infty$ and then $K\to\infty$. The first inequality shows that $x_1+x_2$ exceeds $\delta$ by any fixed amount with vanishing probability. The second, with (15), shows that the lower limit of $\langle x_1\rangle$ is at least $\delta$. Since $x_1$ is bounded, these two facts force $x_1\to\delta$ and $x_2\to0$ in probability. This proves statement 4.

## Values for a model channel

Assume the model parameters $b$ = 4, $p$ = 0.6, $\ell$ = 0.3 nm and $\nu$ = 1 ns$^{-1}$. Then $\rho_c$ = 0.500 and $c_c$ = 0.667. For this $b$, the integral (9) is

$$F(z)=\frac4z\Big[\frac13+\frac a2+a^2-a^3\ln(1-z)\Big],\qquad a=1-\frac1z.$$

At $\rho$ = 0.25, or $c$ = 0.800, the channel is in the fluid phase. The root of $R(z)=\rho$ is $z$ = 0.7518, and (6) gives $v$ = 0.0451 m/s. For $L$ = 1000 ions, (2) and (11) give $\langle u\rangle$ = 0.7534.

At $\rho$ = 2, or $c$ = 0.333, the channel is in the condensed phase. The limiting velocity is 0.0600 m/s, and one gap covers the fraction 0.500 of the ring. The closed form of $F$ and its derivative $D^2F$ vanish as $|z|\to\infty$, so the outer circle can be moved to infinity. Then (14) equals $Z_{L,N}$ at finite $L$, and the corresponding integral gives $\langle n^2\rangle$. The three quantities in the table each tend to 1, by (5), (2) and (15).

| $L$ | $Z_{L,N}$ divided by the right side of (5) | $\langle u\rangle$ | $L\langle n^2\rangle/\Delta^2$ |
|---|---|---|---|
| 50 | 1.055 | 1.058 | 0.893 |
| 200 | 1.016 | 1.014 | 0.971 |
| 800 | 1.003 | 1.003 | 0.993 |

At these three sizes the current lies above its limit $p-q$ and decreases with $L$.

## What each route assumes

**Shared premises.** Both routes use Markov dynamics on a ring with fixed $L$ and $N$. Both require a departure rate that is a function of the length of the departure gap, with the same $u$, $p$ and $q$ for all gaps. Both take the stationary state first and the limit of large $L$ second, at $\rho\ne\rho_c$. The weights (1) do not contain $p$ or $q$, so the same condensation occurs at $p=q$, where the current is zero.

**The first route** takes the product form as a trial solution and verifies it by cancelling flows gap by gap. It then uses the local central limit theorem, Markov's inequality and the weak law of large numbers. Apart from the telescoping sums, it needs no property of $f$ beyond positivity and a tail proportional to $n^{-b}$ with $b>2$. Statements 3 and 4 therefore hold for any rates that produce such a tail, with its amplitude in place of $\Gamma(b+1)$ and with $\rho_c=\sum nf(n)/\sum f(n)$.

The value $1/(b-2)$ depends on the rates at short gaps as well. Dividing $u(1)$ by a factor $\gamma>0$ multiplies every $f(n)$ with $n\ge1$ by $\gamma$. The tail exponent is unchanged, but the critical density becomes

$$\rho_c=\frac{\gamma b}{(b-2)(b-1+\gamma)}.$$

**The second route** obtains $f$ from an eigenvalue equation and uses the closure of the ring to cancel the operator sum. It needs no limit theorem for sums of independent variables. In their place it requires that $F$ continue analytically beyond the unit circle, apart from a cut with a known discontinuity. The representation (9) supplies this for $u(n)=1+b/n$. The route makes no classification of configurations by their large gaps: the single condensate follows from the second moment (15).

**The condition $b>2$.** In the first route it makes the mean of $w_1$ finite and suppresses a second large gap by the factor $L^{2-b}$. In the second it keeps $F'$ finite at the branch point and makes the phase of $F^L$ vanish as $L^{2-b}$. For $1<b\le2$, $F'(z)$ diverges as $z\to1$ while $F(1)$ is finite. For $0<b\le1$, $F(z)$ itself diverges, so the weight that $w_z$ gives to any finite set of lengths tends to zero. In both cases $R(z)\to\infty$, the equation $R(z)=\rho$ has a root $z<1$ at every density, and the gaps remain in the fluid phase of statement 3.